# Truncated Coulomb Sturmian and Laguerre expansions: best-fit norms and energy errors: verification in Python

```python
# Truncated Coulomb Sturmian expansions versus orthonormal Laguerre expansions.
# Atomic units; radial functions u = r R; x = 2kr; m = 0,1,...; n = m+l+1.
#   S_m   = N_m x^(l+1) exp(-x/2) L_m^(2l+1)(x), N_m^2 = 2k m!/(2n (m+2l+1)!)
#   phi_m = M_m x^(l+1) exp(-x/2) L_m^(2l+2)(x), M_m^2 = 2k m!/(m+2l+2)!
#   Sobolev product (u,v)_S = int [k^2 u v + u'v' + l(l+1) u v/r^2] dr / (2k^2)
#   gS = sum_{m<N} c_m S_m, c_m = (n/k)<S_m|1/r|f>;  gL = sum_{m<N} d_m phi_m, d_m = <phi_m|f>
# Under test: gS is the best Sobolev and best 1/r-weighted fit, gL the best L2 fit,
#   gL - gS = delta phi_(N-1), delta = -c_N sqrt(N/(2(N+l+1))),
#   |f-gS|^2 = |f-gL|^2 + delta^2, |f-gL|_S^2 = |f-gS|_S^2 + delta^2 sigma,
#   sigma = 1+2(N-1)/(2l+3); closed forms, large-N laws and energy errors for
#   f ~ r^(l+1) exp(-zeta r), t = (zeta-k)/(zeta+k), H = -Laplacian/2 - Z/r, Z = zeta(l+1).
import numpy as np
import sympy as sp
import mpmath as mp
from math import comb, factorial
from scipy.special import eval_genlaguerre
from scipy.integrate import quad
from scipy.constants import physical_constants

mp.mp.dps = 150
HARTREE_EV = physical_constants['Hartree energy in eV'][0]

# Sturmian equation with the Cartesian Laplacian
X, Y, Zc = sp.symbols('X Y Z', real=True)
rs, ks = sp.sqrt(X**2 + Y**2 + Zc**2), sp.Rational(7, 10)
for n, l, solid in [(2, 0, sp.Integer(1)), (3, 1, Zc), (5, 2, X*Y)]:
    psi = solid*sp.exp(-ks*rs)*sp.expand_func(sp.assoc_laguerre(n-l-1, 2*l+1, 2*ks*rs))
    res = ks**2*psi - sum(sp.diff(psi, q, 2) for q in (X, Y, Zc)) - 2*n*ks*psi/rs
    point = {X: sp.Rational(3, 10), Y: sp.Rational(-11, 10), Zc: sp.Rational(4, 5)}
    assert abs(sp.N(res.subs(point), 30)) < 1e-20


def form(G, u, v):
    return (u.T*G*v)[0]


def close(a, b, tol=mp.mpf(10)**-30):
    return abs(a-b) <= tol*abs(b)


class Case:
    """Functions are vectors over normalised monomials r^(j+l+1) exp(-kr) plus the target f."""
    def __init__(self, l, k, zeta, nb):
        self.l, self.k, self.zeta, self.nb = l, mp.mpf(k), mp.mpf(zeta), nb
        k, zeta = self.k, self.zeta
        self.terms = [(j+l+1, k) for j in range(nb)] + [(l+1, zeta)]
        cache = {}

        def mom(p, a):
            if (p, a) not in cache:
                cache[(p, a)] = factorial(p)/a**(p+1)
            return cache[(p, a)]
        self.scale = [1/mp.sqrt(mom(2*a, 2*al)) for a, al in self.terms]
        d = nb+1
        self.O, self.W, self.K = mp.zeros(d, d), mp.zeros(d, d), mp.zeros(d, d)
        for i, (a, al) in enumerate(self.terms):
            for j, (b, be) in enumerate(self.terms):
                s, e = self.scale[i]*self.scale[j], al+be
                self.O[i, j] = s*mom(a+b, e)
                self.W[i, j] = s*mom(a+b-1, e)
                self.K[i, j] = s*((a*b+l*(l+1))*mom(a+b-2, e)
                                  - (a*be+b*al)*mom(a+b-1, e) + al*be*mom(a+b, e))
        self.Sob = (k**2*self.O + self.K)/(2*k**2)
        self.H = self.K/2 - zeta*(l+1)*self.W
        self.E = -zeta**2/2
        self.f = mp.zeros(d, 1)
        self.f[nb] = 1
        self.S = [self.lag(m, 2*l+1, 2*(m+l+1)*factorial(m+2*l+1)) for m in range(nb)]
        self.phi = [self.lag(m, 2*l+2, factorial(m+2*l+2)) for m in range(nb)]
        Wf, Of = self.W*self.f, self.O*self.f
        self.c = [(m+l+1)/k*(self.S[m].T*Wf)[0] for m in range(nb)]
        self.d = [(self.phi[m].T*Of)[0] for m in range(nb)]
        self.naive = [(self.S[m].T*Of)[0] for m in range(nb)]
        self.t = (zeta-k)/(zeta+k)

    def lag(self, m, alpha, denom):
        v = mp.zeros(self.nb+1, 1)
        norm = mp.sqrt(2*self.k*factorial(m)/denom)
        for j in range(m+1):
            v[j] = (norm*(2*self.k)**(self.l+1+j)*(-1)**j*comb(m+alpha, m-j)
                    / factorial(j)/self.scale[j])
        return v

    def d_closed(self, m):
        return (1-self.t**2)**(self.l+mp.mpf(3)/2)*mp.sqrt(comb(m+2*self.l+2, m))*self.t**m

    def c_closed(self, m):
        n = m+self.l+1
        return self.d_closed(m)*mp.sqrt(mp.mpf(2*n)/(n+self.l+1))/(1-self.t)

    def best_fit(self, G, N):
        A = mp.matrix([[G[i, j] for j in range(N)] for i in range(N)])
        y = mp.lu_solve(A, mp.matrix([G[i, self.nb] for i in range(N)]))
        v = mp.zeros(self.nb+1, 1)
        for i in range(N):
            v[i] = y[i]
        return v

    def series(self, coef, funcs, N):
        v = mp.zeros(self.nb+1, 1)
        for m in range(N):
            v += coef[m]*funcs[m]
        return v

    def check_basis(self, M=7):
        l, k = self.l, self.k
        B = mp.matrix([[self.S[m][i] for m in range(M)] for i in range(self.nb+1)])
        P = mp.matrix([[self.phi[m][i] for m in range(M)] for i in range(self.nb+1)])
        so, sw, ss = B.T*self.O*B, B.T*self.W*B, B.T*self.Sob*B
        po, pw, ps = P.T*self.O*P, P.T*self.W*P, P.T*self.Sob*P
        off = lambda n: -mp.sqrt(mp.mpf((n-l)*(n+l+1))/(n*(n+1)))/2
        for i in range(M):
            assert close(pw[i, i], k/(l+1)) and close(ps[i, i], 1+mp.mpf(2*i)/(2*l+3))
            for j in range(M):
                eye = 1 if i == j else 0
                band = off(min(i, j)+l+1) if abs(i-j) == 1 else eye
                assert abs(so[i, j]-band) < 1e-60 and abs(ss[i, j]-eye) < 1e-60
                assert abs(sw[i, j]-eye*k/(i+l+1)) < 1e-60 and abs(po[i, j]-eye) < 1e-60
            if 0 < i < M-1:
                # measured against |c_i|: the overlap itself is exactly zero when nk = Z
                n = i+l+1
                banded = off(n-1)*self.c[i-1]+self.c[i]+off(n)*self.c[i+1]
                assert abs(self.naive[i]-banded) < 1e-30*abs(self.c[i])
        assert mp.norm((self.H-self.E*self.O)*self.f) < 1e-60
        for m in range(self.nb):
            assert close(self.c[m], self.c_closed(m)) and close(self.d[m], self.d_closed(m))
        total = mp.fsum(self.c_closed(m)**2 for m in range(200))
        assert close(total, form(self.Sob, self.f, self.f))
        assert close(total, (k**2+self.zeta**2)/(2*k**2))

    def analyse(self, N):
        l, k, z, f = self.l, self.k, self.zeta, self.f
        gS, gL = self.series(self.c, self.S, N), self.series(self.d, self.phi, N)
        pairs = [(gS, self.Sob), (gL, self.O)] + ([(gS, self.W)] if N <= 20 else [])
        for g, G in pairs:
            diff = g-self.best_fit(G, N)
            assert abs(form(self.O, diff, diff)) < 1e-80
        delta = -self.c[N]*mp.sqrt(mp.mpf(N)/(2*(N+l+1)))
        sigma = 1+mp.mpf(2*(N-1))/(2*l+3)
        diff = gL-gS-delta*self.phi[N-1]
        assert abs(form(self.O, diff, diff)) < 1e-80
        assert close(delta, -self.t*self.d[N-1]/(1-self.t))
        eS, eL = f-gS, f-gL
        r = dict(delta=delta, sigma=sigma, eL=eL)
        r['l2S'], r['l2L'] = form(self.O, eS, eS), form(self.O, eL, eL)
        r['soS'], r['soL'] = form(self.Sob, eS, eS), form(self.Sob, eL, eL)
        r['wS'], r['wL'] = form(self.W, eS, eS), form(self.W, eL, eL)
        assert close(r['l2S'], r['l2L']+delta**2) and close(r['soL'], r['soS']+delta**2*sigma)
        assert close(r['wL'], r['wS']+delta**2*k/(l+1))
        assert close(r['l2L'], mp.fsum(self.d_closed(m)**2 for m in range(N, N+200)))
        assert close(r['soS'], mp.fsum(self.c_closed(m)**2 for m in range(N, N+200)))
        assert r['l2S'] <= 2*r['soS'] and r['l2L'] <= 2*r['soL']
        r['nS'], r['nL'] = form(self.O, gS, gS), form(self.O, gL, gL)
        r['ES'] = form(self.H, gS, gS)/r['nS']-self.E
        r['EL'] = form(self.H, gL, gL)/r['nL']-self.E
        r['DS'] = form(self.H, eS, eS)-self.E*r['l2S']
        r['DL'] = form(self.H, eL, eL)-self.E*r['l2L']
        assert close(r['ES'], r['DS']/r['nS']) and close(r['EL'], r['DL']/r['nL'])
        r['br'] = k**2*(sigma+mp.mpf(1)/2)-k*z-z**2/2
        assert abs(r['DL']-r['DS']-delta**2*r['br']) < 1e-30*delta**2
        if N <= 12:
            P = mp.matrix([[self.phi[m][i] for m in range(N)] for i in range(self.nb+1)])
            Hm = P.T*self.H*P
            low = Hm[0, 0] if N == 1 else min(mp.eigsy((Hm+Hm.T)/2, eigvals_only=True))
            r['ER'] = low-self.E
            assert 0 < r['ER'] <= min(r['ES'], r['EL'])+1e-60
        return r

    def limits(self):
        a, b = self.analyse(20), self.analyse(40)
        extrap = 2*b['l2S']/b['l2L']-a['l2S']/a['l2L']
        slope = (b['soL']/b['soS']-a['soL']/a['soS'])/20
        lim, law = 1+self.zeta/self.k, (1-self.t**2)/(2*self.l+3)
        # tolerances cover the 1/N^2 remainders left at N = 20, 40
        assert abs(extrap-lim) < 0.03 and abs(slope/law-1) < 0.02
        return a, b, extrap, lim, slope, law


h1s, h2p, h3d = Case(0, '0.5', 1, 41), Case(1, 1, '0.5', 41), Case(2, '0.8', '0.25', 10)
for case in (h1s, h2p, h3d):
    case.check_basis()
# With k = Z/2 the Sturmian S_1 is the exact 2s state: L2-orthogonal to 1s, yet c_1 is not zero
assert mp.norm((h1s.H+h1s.k**2/2*h1s.O)*h1s.S[1]) < 1e-60
assert abs(h1s.naive[1]) < 1e-60 and abs(h1s.c[1]) > 0.1
energy_S1 = form(h1s.H, h1s.S[1], h1s.S[1])
h2p.analyse(3), h3d.analyse(2), h3d.analyse(6)
table = {N: h1s.analyse(N) for N in (1, 2, 3, 4, 5, 8, 12)}
assert close(table[1]['ES'], table[1]['EL'])
assert all(table[N]['EL'] < table[N]['ES'] for N in (2, 3, 4))
assert all(table[N]['ES'] < table[N]['EL'] for N in (5, 8, 12))
lim1s, lim2p = h1s.limits(), h2p.limits()
naive_err = {}
for N in (4, 30, 40):
    e = h1s.f-h1s.series(h1s.naive, h1s.S, N)
    naive_err[N] = mp.sqrt(form(h1s.O, e, e))
assert naive_err[40] > 0.1 and abs(naive_err[40]-naive_err[30]) < 1e-10

# Sobolev error of the Laguerre fit as a momentum integral with weight (k^2+p^2)/(2k^2)
eL, k0 = table[4]['eL'], float(h1s.k)
pieces = [(float(eL[i]*h1s.scale[i]), a, float(al))
          for i, (a, al) in enumerate(h1s.terms) if eL[i] != 0]
uhat = lambda p: np.sqrt(2/np.pi)*sum(c*factorial(a)*((al-1j*p)**(-a-1)).imag for c, a, al in pieces)
weighted = lambda p: (k0**2+p**2)*uhat(p)**2/(2*k0**2)
mom_err = sum(quad(weighted, a, b, epsabs=1e-13, epsrel=1e-11, limit=200)[0]
              for a, b in [(0, 1), (1, 10), (10, np.inf)])
assert abs(mom_err/float(table[4]['soL'])-1) < 1e-7

# Quadrature least squares for a Gaussian target and for a target with c_N = 0
nodes, wts = np.polynomial.legendre.leggauss(500)
r, w, kq, Nq = 30*(nodes+1), 30*wts, 0.8, 5
x, sw = 2*kq*r, np.sqrt(30*wts)
for l in (0, 1, 2):
    env = x**(l+1)*np.exp(-x/2)
    St = lambda m: np.sqrt(kq*factorial(m)/((m+l+1)*factorial(m+2*l+1)))*env*eval_genlaguerre(m, 2*l+1, x)
    Ph = lambda m: np.sqrt(2*kq*factorial(m)/factorial(m+2*l+2))*env*eval_genlaguerre(m, 2*l+2, x)
    B = np.array([r**(j+l+1)*np.exp(-kq*r) for j in range(Nq)]).T
    dB = np.array([((j+l+1)/r-kq)*B[:, j] for j in range(Nq)]).T
    col = np.sqrt((w[:, None]*B**2).sum(0))
    B, dB = B/col, dB/col
    f = r**(l+1)*np.exp(-r**2/2)
    df = ((l+1)/r-r)*f
    cen = np.sqrt(l*(l+1))/r
    stackB = np.vstack([kq*sw[:, None]*B, sw[:, None]*dB, (sw*cen)[:, None]*B])
    fitS = B@np.linalg.lstsq(stackB, np.hstack([kq*sw*f, sw*df, sw*cen*f]), rcond=None)[0]
    fitL = B@np.linalg.lstsq(sw[:, None]*B, sw*f, rcond=None)[0]
    c = [(m+l+1)/kq*np.sum(w*St(m)*f/r) for m in range(Nq+1)]
    l2 = lambda g: np.sqrt(np.sum(w*g*g))
    delta = -c[Nq]*np.sqrt(Nq/(2*(Nq+l+1)))
    assert abs(delta) > 1e-3
    assert l2(fitS-sum(c[m]*St(m) for m in range(Nq))) < 1e-9
    assert l2(fitL-fitS-delta*Ph(Nq-1)) < 1e-9
    for m in range(Nq):
        n = m+l+1
        rec = np.sqrt((n+l+1)/(2*n))*c[m]-np.sqrt((n-l)/(2*(n+1)))*c[m+1]
        assert abs(np.sum(w*Ph(m)*f)-rec) < 1e-10
    for top, same in ((Nq+1, True), (Nq, False)):
        fit = B@np.linalg.lstsq(sw[:, None]*B, sw*(St(0)+St(top)), rcond=None)[0]
        assert (l2(fit-St(0)) < 1e-9) == same

F = float
print(f"H 1s: Z = 1, l = {h1s.l}, zeta = {F(h1s.zeta):.2f} 1/bohr, k = {F(h1s.k):.2f} 1/bohr")
print(f"t = {F(h1s.t):.6f}, exact E = {F(h1s.E):.6f} hartree")
print("coefficients and L2, Sobolev errors are dimensionless (f has unit L2 norm)")
print(f"|f|_S^2 = {F(form(h1s.Sob, h1s.f, h1s.f)):.6f}")
print(f"<S_0|S_1> = {F(form(h1s.O, h1s.S[0], h1s.S[1])):.6f}, <S_3|S_4> = {F(form(h1s.O, h1s.S[3], h1s.S[4])):.6f}")
print(f"<S_1|H|S_1> = {F(energy_S1):.6f} hartree (S_1 is the 2s state)")
for m in range(5):
    print(f"m={m}: c = {F(h1s.c[m]):.6f}, d = {F(h1s.d[m]):.6f}, <S|f> = {round(F(h1s.naive[m]), 6)+0.0:.6f}")
q = table[4]
print(f"N=4: delta = {F(q['delta']):.6f}, delta^2 = {F(q['delta']**2):.6e}, sigma = {F(q['sigma']):.4f}")
print(f"N=4: delta^2 sigma = {F(q['delta']**2*q['sigma']):.6e}")
print(f"N=4: Sobolev err^2 of gL by momentum integral = {mom_err:.6e}")
print(f"N=4: 1/r err^2: gS {F(q['wS']):.6e}, gL {F(q['wL']):.6e} 1/bohr")
print(f"N=4: <g|g>: gS {F(q['nS']):.6f}, gL {F(q['nL']):.6f}")
print(f"N=4: Delta: gS {F(q['DS']):.6e}, gL {F(q['DL']):.6e} hartree")
print(f"N=4: E[g]-E: gS {F(q['ES'])*HARTREE_EV:.5f}, gL {F(q['EL'])*HARTREE_EV:.5f}, Ritz {F(q['ER'])*HARTREE_EV:.5f} eV")
for N, q in table.items():
    print(f"N={N}: L2 err^2 gS {F(q['l2S']):.4e} gL {F(q['l2L']):.4e} ratio S/L {F(q['l2S']/q['l2L']):.4f}")
for N, q in table.items():
    print(f"N={N}: Sob err^2 gS {F(q['soS']):.4e} gL {F(q['soL']):.4e} ratio L/S {F(q['soL']/q['soS']):.4f}")
for N, q in table.items():
    print(f"N={N}: E[g]-E gS {F(q['ES']):.4e} gL {F(q['EL']):.4e} Ritz {F(q['ER']):.4e} bracket {F(q['br']):.4f} hartree")
for name, case, (a, b, extrap, lim, slope, law) in (("1s", h1s, lim1s), ("2p", h2p, lim2p)):
    print(f"H {name}: zeta = {F(case.zeta):.2f}, k = {F(case.k):.2f} 1/bohr, t = {F(case.t):.6f}")
    print(f" L2 ratio S/L: N=20 {F(a['l2S']/a['l2L']):.4f}, N=40 {F(b['l2S']/b['l2L']):.4f}")
    print(f" extrapolated {F(extrap):.4f}, 1+zeta/k = {F(lim):.4f}")
    print(f" Sob ratio L/S: N=20 {F(a['soL']/a['soS']):.4f}, N=40 {F(b['soL']/b['soS']):.4f}")
    print(f" slope {F(slope):.5f}, (1-t^2)/(2l+3) = {F(law):.5f}")
    print(f" energy error ratio L/S: N=20 {F(a['EL']/a['ES']):.4f}, N=40 {F(b['EL']/b['ES']):.4f}")
print(f"1s, plain-overlap coefficients, L2 error: N=4 {F(naive_err[4]):.6f}, N=40 {F(naive_err[40]):.6f}")
print("finished without a failed check")
```

Output:

```
H 1s: Z = 1, l = 0, zeta = 1.00 1/bohr, k = 0.50 1/bohr
t = 0.333333, exact E = -0.500000 hartree
coefficients and L2, Sobolev errors are dimensionless (f has unit L2 norm)
|f|_S^2 = 2.500000
<S_0|S_1> = -0.500000, <S_3|S_4> = -0.500000
<S_1|H|S_1> = -0.125000 hartree (S_1 is the 2s state)
m=0: c = 1.257079, d = 0.838052, <S|f> = 0.838052
m=1: c = 0.838052, d = 0.483850, <S|f> = 0.000000
m=2: c = 0.419026, d = 0.228089, <S|f> = -0.093117
m=3: c = 0.186234, d = 0.098154, <S|f> = -0.062078
m=4: c = 0.077597, d = 0.040071, <S|f> = -0.031039
N=4: delta = -0.049077, delta^2 = 2.408546e-03, sigma = 3.0000
N=4: delta^2 sigma = 7.225637e-03
N=4: Sobolev err^2 of gL by momentum integral = 1.438071e-02
N=4: 1/r err^2: gS 6.943386e-04, gL 1.898612e-03 1/bohr
N=4: <g|g>: gS 1.010144, gL 0.998101
N=4: Delta: gS 2.709614e-03, gL 2.408546e-03 hartree
N=4: E[g]-E: gS 0.07299, gL 0.06566, Ritz 0.05851 eV
N=1: L2 err^2 gS 4.7325e-01 gL 2.9767e-01 ratio S/L 1.5899
N=2: L2 err^2 gS 1.2209e-01 gL 6.3557e-02 ratio S/L 1.9209
N=3: L2 err^2 gS 2.4539e-02 gL 1.1533e-02 ratio S/L 2.1278
N=4: L2 err^2 gS 4.3072e-03 gL 1.8986e-03 ratio S/L 2.2686
N=5: L2 err^2 gS 6.9434e-04 gL 2.9291e-04 ratio S/L 2.3704
N=8: L2 err^2 gS 2.1708e-06 gL 8.4921e-07 ratio S/L 2.5562
N=12: L2 err^2 gS 6.9595e-10 gL 2.5952e-10 ratio S/L 2.6817
N=1: Sob err^2 gS 9.1975e-01 gL 1.0953e+00 ratio L/S 1.1909
N=2: Sob err^2 gS 2.1742e-01 gL 3.1497e-01 ratio L/S 1.4487
N=3: Sob err^2 gS 4.1838e-02 gL 7.2186e-02 ratio L/S 1.7254
N=4: Sob err^2 gS 7.1551e-03 gL 1.4381e-02 ratio L/S 2.0099
N=5: Sob err^2 gS 1.1337e-03 gL 2.6056e-03 ratio L/S 2.2983
N=8: Sob err^2 gS 3.4446e-06 gL 1.0933e-05 ratio L/S 3.1741
N=12: Sob err^2 gS 1.0852e-09 gL 4.7221e-09 ratio L/S 4.3513
N=1: E[g]-E gS 1.2500e-01 gL 1.2500e-01 Ritz 1.2500e-01 bracket -0.6250 hartree
N=2: E[g]-E gS 5.3571e-02 gL 4.1667e-02 Ritz 4.1667e-02 bracket -0.4583 hartree
N=3: E[g]-E gS 1.3889e-02 gL 1.0965e-02 Ritz 1.0643e-02 bracket -0.2917 hartree
N=4: E[g]-E gS 2.6824e-03 gL 2.4131e-03 Ritz 2.1501e-03 bracket -0.1250 hartree
N=5: E[g]-E gS 4.5083e-04 gL 4.6847e-04 Ritz 3.7290e-04 bracket 0.0417 hartree
N=8: E[g]-E gS 1.4867e-06 gL 2.2026e-06 Ritz 1.2729e-06 bracket 0.5417 hartree
N=12: E[g]-E gS 4.9098e-10 gL 1.0183e-09 Ritz 4.2635e-10 bracket 1.2083 hartree
H 1s: zeta = 1.00, k = 0.50 1/bohr, t = 0.333333
 L2 ratio S/L: N=20 2.7967, N=40 2.8932
 extrapolated 2.9897, 1+zeta/k = 3.0000
 Sob ratio L/S: N=20 6.7148, N=40 12.6353
 slope 0.29603, (1-t^2)/(2l+3) = 0.29630
 energy error ratio L/S: N=20 3.2593, N=40 6.2222
H 2p: zeta = 0.50, k = 1.00 1/bohr, t = -0.333333
 L2 ratio S/L: N=20 1.4068, N=40 1.4490
 extrapolated 1.4912, 1+zeta/k = 1.5000
 Sob ratio L/S: N=20 4.3907, N=40 7.9400
 slope 0.17747, (1-t^2)/(2l+3) = 0.17778
 energy error ratio L/S: N=20 8.5333, N=40 15.6444
1s, plain-overlap coefficients, L2 error: N=4 0.528548, N=40 0.525091
finished without a failed check
```
